# Why integer aufbau filling can make self-consistent-field cycles oscillate: a program that tests the result

```python
# Two-level model, one electron: E = e1*n1 + e2*n2 + (U/2)(n1^2+n2^2) + V*n1*n2,
# n1+n2=1, x=n1-n2, D=e2-e1>0, W=U-V; levels are dE/dn_i (Janak's theorem).
# Claims: for W>D integer aufbau has no fixed point, linear mixing (alpha) chatters in
# (1-alpha)x* +- alpha, the minimum is x*=D/W with equal levels. Fermi smearing T (=kT):
# x_T=tanh((D-W x_T)/4T), mixing stable iff alpha < 2/(1+W(1-x_T^2)/4T).
# Coupling -t: integer solution with gap 2t/sqrt(1-x^2). Two cosine bands (ta, tb,
# offset delta, repulsion Ub) on N k-points: the fraction of offsets without an aufbau
# solution is Ub/(Ub+2 sqrt2 (ta+tb)) for band-a charge in [1/4,3/4]. Energies in eV.
import numpy as np
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, xlogy
from scipy.constants import physical_constants as pc
from pyscf import gto, dft
from pyscf.scf import hf
hf.MUTE_CHKFILE = True
HA = pc['Hartree energy in eV'][0]
KB = pc['Boltzmann constant in eV/K'][0]

def occ(x): return np.array([(1 + x) / 2, (1 - x) / 2])
def energy(n, D, U, V): return D*n[1] + U/2*(n[0]**2 + n[1]**2) + V*n[0]*n[1]
def levels(n, D, U, V): return np.array([U*n[0] + V*n[1], D + U*n[1] + V*n[0]])
def aufbau(n, D, U, V):
    out = np.zeros(2); out[np.argmin(levels(n, D, U, V))] = 1.0; return out
def argmin_x(f):
    return minimize_scalar(f, bounds=(-1, 1), method='bounded', options={'xatol': 1e-11}).x

# Janak's theorem with relaxing orbitals: H2, LDA, fixed fractional occupations
mol = gto.M(atom='H 0 0 0; H 0 0 0.74', basis='cc-pvdz', verbose=0)
def h2(ng, nu):
    mf = dft.RKS(mol); mf.xc = 'slater,vwn'; mf.grids.level = 2; mf.small_rho_cutoff = 0
    mf.conv_tol = 1e-11; mf.conv_tol_grad = 1e-7; mf.max_cycle = 100
    o = np.zeros(mol.nao); o[0] = ng; o[1] = nu
    mf.get_occ = lambda mo_energy=None, mo_coeff=None: o
    mf.kernel(); assert mf.converged
    return mf
h = 1e-3
ref = h2(1.5, 0.5); gs = h2(2.0, 0.0)
dg = (h2(1.5 + h, 0.5).e_tot - h2(1.5 - h, 0.5).e_tot) / (2*h)
du = (h2(1.5, 0.5 + h).e_tot - h2(1.5, 0.5 - h).e_tot) / (2*h)
assert abs(dg - ref.mo_energy[0]) < 1e-5 and abs(du - ref.mo_energy[1]) < 1e-5
S = mol.intor('int1e_ovlp')
ovl = abs(ref.mo_coeff[:, 0] @ S @ gs.mo_coeff[:, 0])
assert ovl < 1 - 1e-6                      # the orbitals really relax
g, u = gs.mo_coeff[:, 0], gs.mo_coeff[:, 1]
eri = mol.intor('int2e')
J12 = np.einsum('pqrs,p,q,r,s', eri, g, g, u, u) * HA
K12 = np.einsum('pqrs,p,q,r,s', eri, g, u, g, u) * HA
assert J12 - K12 > 0
print("H2, R = 0.74 Angstrom, LDA (Slater+VWN5), cc-pVDZ, n_g = 1.5, n_u = 0.5")
print(f"  dE/dn_g = {dg*HA:.4f} eV, eps_g = {ref.mo_energy[0]*HA:.4f} eV")
print(f"  dE/dn_u = {du*HA:.4f} eV, eps_u = {ref.mo_energy[1]*HA:.4f} eV")
print(f"  overlap of sigma_g at (1.5,0.5) with that at (2,0) = {ovl:.5f}")
print(f"  ground-state orbitals: J12 = {J12:.3f}, K12 = {K12:.3f}, J12-K12 = {J12-K12:.3f} eV")

# random models: levels as slopes, existence of aufbau fixed points, position of minimum
rng = np.random.default_rng(1)
xs = np.linspace(-1, 1, 20001); nfrac = 0
for _ in range(300):
    d_, u_, v_ = rng.uniform(0.05, 1), rng.uniform(0, 2), rng.uniform(0, 1)
    w_ = u_ - v_; n = rng.uniform(0, 1, 2)
    fd = [(energy(n + h*e, d_, u_, v_) - energy(n - h*e, d_, u_, v_))/(2*h) for e in np.eye(2)]
    assert np.allclose(fd, levels(n, d_, u_, v_), atol=1e-9)
    fixed = [np.array_equal(aufbau(e, d_, u_, v_), e) for e in np.eye(2)]
    assert any(fixed) == (w_ < d_) and fixed[1] == (w_ < -d_)
    E = energy(occ(xs), d_, u_, v_)
    assert abs(xs[np.argmin(E)] - (d_/w_ if w_ > d_ else 1.0)) < 1.01e-4   # grid spacing
    if w_ > d_:
        nfrac += 1
        assert abs(E[-1] - E.min() - (w_ - d_)**2/(4*w_)) < 1e-8
assert 30 < nfrac < 270
print(f"random models: 300, with fractional minimum: {nfrac}")

# worked two-level example
D, U, V = 0.4, 1.0, 0.0; P = (D, U, V); W = U - V; xst = D / W
print(f"model: eps1 = 0 eV, Delta = {D} eV, U = {U} eV, V = {V} eV")
for e in np.eye(2):
    l = levels(e, *P); o = aufbau(e, *P); assert not np.array_equal(o, e)
    print(f"  n = {e}: levels {l[0]:.3f}, {l[1]:.3f} eV, E = {energy(e,*P):.3f} eV, output {o}")
xm = argmin_x(lambda x: energy(occ(x), *P)); lm = levels(occ(xm), *P)
assert abs(xm - xst) < 1e-6 and abs(lm[0] - lm[1]) < 1e-6
print(f"  minimum: x* = {xm:.4f}, n1 = {occ(xm)[0]:.4f}, n2 = {occ(xm)[1]:.4f}")
print(f"  levels {lm[0]:.4f}, {lm[1]:.4f} eV, E* = {energy(occ(xm),*P):.4f} eV")
print(f"  E(x=1) - E* = {energy(occ(1.0),*P)-energy(occ(xm),*P):.4f} eV")

for al in (0.1, 0.01):
    n = np.array([1.0, 0.0]); X, O = [], []
    for it in range(22000):
        o = aufbau(n, *P)
        if it >= 2000: X.append(n[0] - n[1]); O.append(o[0] - o[1])
        n = (1 - al)*n + al*o
    X, O = np.array(X), np.array(O); lo, hi = (1-al)*xst - al, (1-al)*xst + al
    assert X.min() >= lo - 1e-12 and X.max() <= hi + 1e-12
    assert abs(O - X).min() >= 1 - xst - 1e-12
    assert abs(O.mean() - X.mean()) < 2.0/len(X) + 1e-12     # telescoping end terms
    assert abs(X.mean() - xst) < al*(1 + xst)
    print(f"mixing alpha = {al}: bounds [{lo:.4f}, {hi:.4f}], seen [{X.min():.4f}, {X.max():.4f}]")
    print(f"  min residual {abs(O-X).min():.4f}, mean x {X.mean():.4f}, level 1 filled {(O>0).mean():.4f}")

# Fermi smearing, chemical potential found by root search
def fermi(x, T):
    l = levels(occ(x), *P)
    mu = brentq(lambda m: expit((m - l)/T).sum() - 1, l.min() - 1, l.max() + 1, xtol=1e-15)
    f = expit((mu - l)/T); return f[0] - f[1]
def fixed_T(T): return brentq(lambda x: fermi(x, T) - x, -1, 1, xtol=1e-14)
def free(x, T):
    n = occ(x); return energy(n, *P) + T*np.sum(xlogy(n, n) + xlogy(1 - n, 1 - n))
T = 0.05; xT = fixed_T(T)
for x in (-0.7, 0.1, 0.8):
    assert abs(fermi(x, T) - np.tanh((D - W*x)/(4*T))) < 1e-10
assert abs(argmin_x(lambda x: free(x, T)) - xT) < 1e-6
lT = levels(occ(xT), *P); assert abs(lT[1] - lT[0] - 4*T*np.arctanh(xT)) < 1e-10
slope = -W*(1 - xT**2)/(4*T); ac = 2/(1 - slope)
assert abs((fermi(xT + 1e-5, T) - fermi(xT - 1e-5, T))/2e-5 - slope) < 1e-6
err = []
for fac in (0.95, 1.05):
    x = xT + 1e-3
    for _ in range(400): x = (1 - fac*ac)*x + fac*ac*fermi(x, T)
    err.append(abs(x - xT))
assert err[0] < 1e-10 and err[1] > 1e-2
rem = [fixed_T(t_) - (xst - 4*t_/W*np.arctanh(xst)) for t_ in (0.005, 0.0025)]
assert abs(rem[0]/rem[1] - 4) < 0.15
print(f"smearing kT = {T} eV ({T/KB:.0f} K): x_T = {xT:.4f}, n1 = {occ(xT)[0]:.4f}, n2 = {occ(xT)[1]:.4f}")
print(f"  gap {lT[1]-lT[0]:.4f} eV, F = {free(xT,T):.4f} eV, slope {slope:.3f}, alpha_c = {ac:.4f}")
print(f"  |x-x_T| after 400 steps: below 1e-10 at 0.95 alpha_c, {err[1]:.4f} at 1.05 alpha_c")
for t_ in (0.025, 0.005):
    x = fixed_T(t_)
    print(f"  kT = {t_} eV: x_T = {x:.4f}, alpha_c = {2/(1+W*(1-x*x)/(4*t_)):.4f}")

# coupled levels: lowest eigenvector holds the whole electron
def coupled(x, t):
    l = levels(occ(x), *P); ev, c = np.linalg.eigh(np.array([[l[0], -t], [-t, l[1]]]))
    return c[0, 0]**2 - c[1, 0]**2, ev[1] - ev[0]
for t in (0.01, 0.001):
    xc = brentq(lambda x: coupled(x, t)[0] - x, -1, 1, xtol=1e-14); gap = coupled(xc, t)[1]
    assert abs(gap - 2*t/np.sqrt(1 - xc**2)) < 1e-9 and abs(xc - xst) < t
    assert abs(argmin_x(lambda x: energy(occ(x), *P) - t*np.sqrt(1 - x*x)) - xc) < 1e-6
    print(f"coupling t = {t} eV: x = {xc:.5f}, gap = {gap:.5f} eV")

# two bands on a k grid
ta, tb, Ub = 1.0, 0.5, 2.0
def bands(N):
    c = np.cos((np.arange(N) + 0.5)*np.pi/N); return -2*ta*c, -2*tb*c
def count_a(m, N, off):
    a, b = bands(N); off = np.atleast_1d(off)[:, None]
    lev = np.hstack([a + Ub*m/N + 0*off, b + off + Ub*(N - m)/N])
    return (np.argpartition(lev, N - 1, axis=1)[:, :N] < N).sum(axis=1)
N, delta = 8, 0.9; w = 1/N; a, b = bands(N); eps = np.concatenate([a, b + delta])
seq = [0]
for _ in range(9): seq.append(int(count_a(seq[-1], N, delta)[0]))
m = min(seq[-2:]); assert sorted(seq[-2:]) == [m, m + 1] and seq[-4:-2] == seq[-2:]
def Eband(f): return w*(f @ eps) + Ub/2*((w*f[:N].sum())**2 + (w*f[N:].sum())**2)
def slopes(f): return np.array([Eband(f + 1e-30j*e).imag*1e30 for e in np.eye(2*N)])/w
f = np.full(2*N, 0.5)
for _ in range(1500):
    v = f - 0.5*slopes(f)
    s = brentq(lambda s: np.clip(v + s, 0, 1).sum() - N, -10, 10, xtol=1e-14)
    f = np.clip(v + s, 0, 1)
ia, ib = m, N + (N - m - 1)
assert list(np.where((f > 1e-8) & (f < 1 - 1e-8))[0]) == [ia, ib]
Deff = (eps[ib] + Ub*w*(N - m - 1)) - (eps[ia] + Ub*w*m); Weff = w*Ub
sl = slopes(f); mu = sl[ia]
assert abs(f[ia] - f[ib] - Deff/Weff) < 1e-8 and abs(sl[ib] - mu) < 1e-8
assert np.all(f[sl < mu - 1e-6] > 1 - 1e-8) and np.all(f[sl > mu + 1e-6] < 1e-8)
print(f"bands: ta = {ta}, tb = {tb}, Ub = {Ub}, delta = {delta} eV, N = {N}, w = {w}")
print(f"  filled a-states per aufbau step: {seq}")
print(f"  bare a_{m+1} = {eps[ia]:.4f} eV, bare b_{N-m} (with offset) = {eps[ib]:.4f} eV")
print(f"  Delta_eff = {Deff:.4f} eV, W = {Weff:.4f} eV, x* = {Deff/Weff:.4f}")
print(f"  minimum: f_a = {f[ia]:.4f}, f_b = {f[ib]:.4f}, mu = {mu:.4f} eV, E = {Eband(f):.5f} eV")
for mm in (m, m + 1):
    fi = np.zeros(2*N); fi[:mm] = 1; fi[N:2*N - mm] = 1; assert Eband(fi) > Eband(f)
    print(f"  integer filling, {mm} a-states: E = {Eband(fi):.5f} eV")
dmax = np.sqrt(2)*(ta + tb) + Ub/2; M = 4000
offs = -dmax + (np.arange(M) + 0.5)*2*dmax/M
pred = Ub/(Ub + 2*np.sqrt(2)*(ta + tb))
print(f"offset scan over +-{dmax:.4f} eV, {M} points, predicted failing fraction {pred:.4f}")
for N2 in (16, 32, 64):
    nfix = np.zeros(M, int)
    for mm in range(N2 + 1): nfix += (count_a(mm, N2, offs) == mm)
    frac = np.mean(nfix == 0)
    assert nfix.max() == 1 and abs(frac - pred) < (N2/2 + 1)/M   # one scan point per window
    print(f"  N = {N2}: failing fraction {frac:.4f}, window 2wU = {2*Ub/N2:.4f} eV")
print("checks complete")
```

Output:

```
H2, R = 0.74 Angstrom, LDA (Slater+VWN5), cc-pVDZ, n_g = 1.5, n_u = 0.5
  dE/dn_g = -12.3251 eV, eps_g = -12.3251 eV
  dE/dn_u = 0.2955 eV, eps_u = 0.2955 eV
  overlap of sigma_g at (1.5,0.5) with that at (2,0) = 0.99915
  ground-state orbitals: J12 = 11.257, K12 = 1.947, J12-K12 = 9.310 eV
random models: 300, with fractional minimum: 156
model: eps1 = 0 eV, Delta = 0.4 eV, U = 1.0 eV, V = 0.0 eV
  n = [1. 0.]: levels 1.000, 0.400 eV, E = 0.500 eV, output [0. 1.]
  n = [0. 1.]: levels 0.000, 1.400 eV, E = 0.900 eV, output [1. 0.]
  minimum: x* = 0.4000, n1 = 0.7000, n2 = 0.3000
  levels 0.7000, 0.7000 eV, E* = 0.4100 eV
  E(x=1) - E* = 0.0900 eV
mixing alpha = 0.1: bounds [0.2600, 0.4600], seen [0.2620, 0.4022]
  min residual 0.6642, mean x 0.3333, level 1 filled 0.6666
mixing alpha = 0.01: bounds [0.3860, 0.4060], seen [0.3860, 0.4060]
  min residual 0.6000, mean x 0.3961, level 1 filled 0.6980
smearing kT = 0.05 eV (580 K): x_T = 0.3312, n1 = 0.6656, n2 = 0.3344
  gap 0.0688 eV, F = 0.3475 eV, slope -4.452, alpha_c = 0.3669
  |x-x_T| after 400 steps: below 1e-10 at 0.95 alpha_c, 0.0702 at 1.05 alpha_c
  kT = 0.025 eV: x_T = 0.3621, alpha_c = 0.2064
  kT = 0.005 eV: x_T = 0.3917, alpha_c = 0.0462
coupling t = 0.01 eV: x = 0.39149, gap = 0.02173 eV
coupling t = 0.001 eV: x = 0.39913, gap = 0.00218 eV
bands: ta = 1.0, tb = 0.5, Ub = 2.0, delta = 0.9 eV, N = 8, w = 0.125
  filled a-states per aufbau step: [0, 7, 3, 5, 4, 5, 4, 5, 4, 5]
  bare a_5 = 0.3902 eV, bare b_4 (with offset) = 0.7049 eV
  Delta_eff = 0.0647 eV, W = 0.2500 eV, x* = 0.2589
  minimum: f_a = 0.6295, f_b = 0.3705, mu = 1.5475 eV, E = -0.02348 eV
  integer filling, 4 a-states: E = -0.01109 eV
  integer filling, 5 a-states: E = -0.01918 eV
offset scan over +-3.1213 eV, 4000 points, predicted failing fraction 0.3204
  N = 16: failing fraction 0.3205, window 2wU = 0.2500 eV
  N = 32: failing fraction 0.3200, window 2wU = 0.1250 eV
  N = 64: failing fraction 0.3205, window 2wU = 0.0625 eV
checks complete
```
